# Switching voltage of a complementary oxide inverter from saturated square-law currents: a program that tests the result

```python
# Result under test: the switching voltage of a complementary inverter,
#   V_M = (V_Tn + r*(V_DD + V_Tp)) / (1 + r),  r = sqrt(beta_p/beta_n),
# for square-law transistors with flat saturation.
# V_DD: supply; V_Tn, V_Tp: signed thresholds (V_Tp < 0: normally-off p device);
# beta = mobility * insulator capacitance per area * width / length.
# Voltages are in V, currents in uA, beta in uA/V^2.
# Reference currents are integrals of the channel charge, and the reference
# output voltage is found from current balance by root finding.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import epsilon_0, k, e


def channel_current(beta, overdrive, v_drain):
    """Integrate mobile charge along the channel up to drain or pinch-off."""
    if overdrive <= 0 or v_drain <= 0:
        return 0.0
    end = min(overdrive, v_drain)
    return beta * quad(lambda u: overdrive - u, 0, end)[0]


def imbalance(v_in, v_out, p):
    """Pull-down minus pull-up current; p = (V_DD, V_Tn, V_Tp, beta_n, beta_p)."""
    vdd, vtn, vtp, bn, bp = p
    return (channel_current(bn, v_in - vtn, v_out)
            - channel_current(bp, vdd - v_in + vtp, vdd - v_out))


def output_voltage(v_in, p):
    return brentq(lambda v: imbalance(v_in, v, p), 0, p[0], xtol=1e-12)


def equal_in_out(p):
    return brentq(lambda v: imbalance(v, v, p), 0, p[0], xtol=1e-12)


def formula_vm(p):
    vdd, vtn, vtp, bn, bp = p
    r = np.sqrt(bp / bn)
    return (vtn + r * (vdd + vtp)) / (1 + r)


# Round model parameters
VDD, VTN, VTP = 10.0, 1.0, -2.0
MU_N, MU_P = 10.0, 1.0                  # cm2/Vs
W_N, W_P, LENGTH = 50.0, 100.0, 20.0    # um
THICK_NM, EPS_R = 100.0, 9.0
cap = EPS_R * epsilon_0 / (THICK_NM * 1e-9) * 1e-4      # F/cm2
beta_n = MU_N * cap * W_N / LENGTH * 1e6
beta_p = MU_P * cap * W_P / LENGTH * 1e6
par = (VDD, VTN, VTP, beta_n, beta_p)
r = np.sqrt(beta_p / beta_n)
vm = formula_vm(par)
ov_n, ov_p = vm - VTN, VDD + VTP - vm
span = VDD + VTP - VTN

# Square law from the charge integral
assert abs(channel_current(beta_n, ov_n, VDD) - beta_n * ov_n**2 / 2) < 1e-9

# Switching voltage over varied normally-off devices
rng = np.random.default_rng(3)
worst = 0.0
for _ in range(30):
    trial = (rng.uniform(6, 15), rng.uniform(0, 2.5), -rng.uniform(0, 2.5),
             rng.uniform(0.2, 5), rng.uniform(0.2, 5))
    worst = max(worst, abs(equal_in_out(trial) - formula_vm(trial)))
vm_numeric = equal_in_out(par)
worst = max(worst, abs(vm_numeric - vm))
assert worst < 1e-7

# Rejected root of the squared equation: overdrives have opposite signs
poly = (beta_n * np.poly1d([1, -VTN])**2
        - beta_p * np.poly1d([-1, VDD + VTP])**2)
roots = sorted(poly.roots.real, key=lambda x: abs(x - vm))
assert abs(roots[0] - vm) < 1e-8
other = roots[1]
assert (other - VTN) * (VDD + VTP - other) < 0

# Ends of the vertical segment, also for a slightly normally-on p device.
# The ends are approached as the square root of the input offset.
offset = 1e-6
for vtp_test in (VTP, 0.5):
    q = (VDD, VTN, vtp_test, beta_n, beta_p)
    centre = formula_vm(q)
    assert abs(output_voltage(centre - offset, q) - (centre - vtp_test)) < 0.02
    assert abs(output_voltage(centre + offset, q) - (centre - VTN)) < 0.02
q_weak = (VDD, VTN, 0.5, beta_n, beta_p)
weak_formula, weak_cross = formula_vm(q_weak), equal_in_out(q_weak)
assert abs(weak_formula - weak_cross) > 1e-3

# Supply current along the transfer curve peaks at the switching voltage
inputs = np.linspace(0, VDD, 202)
supply = [channel_current(beta_n, v - VTN, output_voltage(v, par))
          for v in inputs]
i_peak = beta_n / 2 * (r * span / (1 + r))**2
assert abs(inputs[int(np.argmax(supply))] - vm) <= inputs[1] - inputs[0]
assert max(supply) <= i_peak * (1 + 1e-8)
assert abs(channel_current(beta_p, VDD - vm_numeric + VTP, VDD - vm_numeric)
           - i_peak) < 1e-6

# Sensitivities against finite differences of the numerical crossing
s_tn, s_tp = 1 / (1 + r), r / (1 + r)
s_ln = r * span / (2 * (1 + r)**2)
h = 1e-4


def slope(change):
    return (equal_in_out(change(h)) - equal_in_out(change(-h))) / (2 * h)


assert abs(slope(lambda d: (VDD, VTN + d, VTP, beta_n, beta_p)) - s_tn) < 1e-5
assert abs(slope(lambda d: (VDD, VTN, VTP + d, beta_n, beta_p)) - s_tp) < 1e-5
assert abs(slope(lambda d: (VDD + d, VTN, VTP, beta_n, beta_p)) - s_tp) < 1e-5
assert abs(slope(lambda d: (VDD, VTN, VTP, beta_n, beta_p * np.exp(d)))
           - s_ln) < 1e-5

# Width that centres the switching voltage
ratio_mid = ((VDD / 2 - VTN) / (VDD / 2 + VTP))**2
w_mid = W_N * MU_N / MU_P * ratio_mid
beta_mid = MU_P * cap * w_mid / LENGTH * 1e6
assert abs(equal_in_out((VDD, VTN, VTP, beta_n, beta_mid)) - VDD / 2) < 1e-7

# Strongly normally-on p device: no common saturation, hence no jump
q_on = (VDD, VTN, 2.0, beta_n, beta_p)
on_formula, on_cross = formula_vm(q_on), equal_in_out(q_on)
grid = np.linspace(3.5, 5.0, 751)
outputs = np.array([output_voltage(v, q_on) for v in grid])
drops = -np.diff(outputs)
on_gain = drops.max() / (grid[1] - grid[0])
assert drops.max() < 0.1
assert abs(on_formula - on_cross) > 0.01

# Neglected effects, with rough assumed inputs
LAM_N, LAM_P = 0.02, 0.05               # output conductance, 1/V
GAMMA = 0.3                             # electron mobility ~ charge**GAMMA
RW_P = 100.0                            # p source contact, ohm cm
ON_OFF = 1e3
SWING_N, SWING_P = 0.3, 1.0             # V/decade
DRIFT = 0.5                             # V
E_ACT, T_COLD, T_HOT = 0.05, 300.0, 350.0
BREAKDOWN = 5.0                         # MV/cm
ov_ref = VDD - VTN                      # overdrive where mobility is MU_N


def turn_on(overdrive, swing):
    """Overdrive with an exponential tail of the given swing."""
    if swing == 0:
        return max(overdrive, 0.0)
    s = 2 * swing / np.log(10)
    return s * np.log1p(np.exp(overdrive / s))


def real_crossing(lam_n=0, lam_p=0, gamma=0, res=0, leak=0,
                  swing_n=0, swing_p=0, hole_factor=1):
    """V_in = V_out with corrections; res in Mohm, leak in uA."""
    def balance(v):
        i_n = (beta_n / (2 + gamma) * turn_on(v - VTN, swing_n)**(2 + gamma)
               / ov_ref**gamma * (1 + lam_n * v))
        drive = turn_on(VDD - v + VTP - i_n * res, swing_p)
        i_p = hole_factor * beta_p / 2 * drive**2 * (1 + lam_p * (VDD - v))
        return i_n - i_p - leak
    return brentq(balance, VTN, VDD + VTP, xtol=1e-12)


integral = quad(lambda u: (ov_n - u) * ((ov_n - u) / ov_ref)**GAMMA, 0, ov_n)[0]
assert abs(integral - ov_n**(2 + GAMMA) / ((2 + GAMMA) * ov_ref**GAMMA)) < 1e-7
res_p = RW_P / (W_P * 1e-4) * 1e-6      # Mohm
i_off = beta_p / 2 * (VDD + VTP)**2 / ON_OFF
hot = np.exp(E_ACT * e / k * (1 / T_COLD - 1 / T_HOT))
v_lam = real_crossing(lam_n=LAM_N, lam_p=LAM_P)
d_gamma = real_crossing(gamma=GAMMA) - vm
d_both = real_crossing(lam_n=LAM_N, lam_p=LAM_P, gamma=GAMMA) - vm
d_res = real_crossing(res=res_p) - vm
d_leak = real_crossing(leak=i_off) - vm
d_swing = real_crossing(swing_n=SWING_N, swing_p=SWING_P) - vm
d_hot = real_crossing(hole_factor=hot) - vm

# Gain with finite output conductance: formula against a numerical slope
gain = ((2 / (v_lam - VTN) + 2 / (VDD + VTP - v_lam))
        / (LAM_N / (1 + LAM_N * v_lam)
           + LAM_P / (1 + LAM_P * (VDD - v_lam))))


def sloped_output(v_in):
    return brentq(lambda v: beta_n * (v_in - VTN)**2 * (1 + LAM_N * v)
                  - beta_p * (VDD + VTP - v_in)**2 * (1 + LAM_P * (VDD - v)),
                  0, VDD, xtol=1e-12)


gain_num = -(sloped_output(v_lam + h) - sloped_output(v_lam - h)) / (2 * h)
assert abs(gain_num / gain - 1) < 1e-4
field = VDD / (THICK_NM * 1e-7) * 1e-6
assert field < BREAKDOWN

print(f"supply {VDD:.1f} V; thresholds n {VTN:.1f} V, p {VTP:.1f} V")
print(f"mobility n {MU_N:.1f}, p {MU_P:.1f} cm2/Vs")
print(f"width n {W_N:.0f}, p {W_P:.0f} um; length {LENGTH:.0f} um")
print(f"insulator {THICK_NM:.0f} nm, relative permittivity {EPS_R:.1f}")
print(f"capacitance {cap * 1e9:.2f} nF/cm2")
print(f"beta n {beta_n:.4f}, beta p {beta_p:.4f} uA/V2")
print(f"beta ratio p/n {beta_p / beta_n:.4f}; root r {r:.4f}")
print(f"switching voltage, formula {vm:.4f} V")
print(f"switching voltage, numerical {vm_numeric:.4f} V")
print(f"largest formula error, all trials {worst:.1e} V")
print(f"rejected root {other:.4f} V")
print(f"overdrive n {ov_n:.4f} V, p {ov_p:.4f} V")
print(f"vertical segment: output {vm - VTN:.4f} to {vm - VTP:.4f} V")
print(f"segment height {VTN - VTP:.4f} V")
print(f"peak supply current {i_peak:.4f} uA")
print(f"power at peak {VDD * i_peak:.2f} uW")
print(f"sensitivity to n threshold {s_tn:.4f} V/V")
print(f"sensitivity to p threshold or supply {s_tp:.4f} V/V")
print(f"sensitivity to ln(beta ratio) {s_ln:.4f} V")
print(f"beta ratio for half supply {ratio_mid:.4f}")
print(f"p width for half supply {w_mid:.1f} um")
print(f"p threshold {q_weak[2]:+.1f} V: formula {weak_formula:.4f} V")
print(f"  numerical crossing {weak_cross:.4f} V")
print(f"p threshold {q_on[2]:+.1f} V: formula {on_formula:.4f} V")
print(f"  numerical crossing {on_cross:.4f} V")
print(f"  largest gain magnitude on grid {on_gain:.1f}")
print(f"assumed lambda n {LAM_N:.2f}, p {LAM_P:.2f} 1/V")
print(f"  shift {v_lam - vm:+.4f} V; gain magnitude {gain:.2f}")
print(f"assumed electron mobility exponent {GAMMA:.1f}")
print(f"  mobility reference overdrive {ov_ref:.1f} V")
print(f"  shift {d_gamma:+.4f} V; with lambda {d_both:+.4f} V")
print(f"assumed p source contact {RW_P:.0f} ohm cm")
print(f"  resistance {res_p * 1e3:.1f} kohm; shift {d_res:+.4f} V")
print(f"assumed p on/off ratio {ON_OFF:.0f}")
print(f"  off-current {i_off * 1e3:.2f} nA; shift {d_leak:+.4f} V")
print(f"  static power, output low {VDD * i_off:.4f} uW")
print(f"assumed swing n {SWING_N:.1f}, p {SWING_P:.1f} V/decade")
print(f"  shift {d_swing:+.5f} V")
print(f"assumed threshold drift {DRIFT:.1f} V")
print(f"  shift if n {s_tn * DRIFT:.4f} V, if p {s_tp * DRIFT:.4f} V")
print(f"assumed hole activation energy {E_ACT:.2f} eV")
print(f"  {T_COLD:.0f} to {T_HOT:.0f} K: mobility factor {hot:.4f}")
print(f"  shift {d_hot:+.4f} V")
print(f"largest insulator field {field:.2f} MV/cm")
print(f"assumed rough breakdown field {BREAKDOWN:.1f} MV/cm")
print(f"length/insulator thickness {LENGTH * 1e3 / THICK_NM:.0f}")
print("checks complete")
```

Output:

```
supply 10.0 V; thresholds n 1.0 V, p -2.0 V
mobility n 10.0, p 1.0 cm2/Vs
width n 50, p 100 um; length 20 um
insulator 100 nm, relative permittivity 9.0
capacitance 79.69 nF/cm2
beta n 1.9922, beta p 0.3984 uA/V2
beta ratio p/n 0.2000; root r 0.4472
switching voltage, formula 3.1631 V
switching voltage, numerical 3.1631 V
largest formula error, all trials 2.3e-13 V
rejected root -4.6631 V
overdrive n 2.1631 V, p 4.8369 V
vertical segment: output 2.1631 to 5.1631 V
segment height 3.0000 V
peak supply current 4.6608 uA
power at peak 46.61 uW
sensitivity to n threshold 0.6910 V/V
sensitivity to p threshold or supply 0.3090 V/V
sensitivity to ln(beta ratio) 0.7473 V
beta ratio for half supply 1.7778
p width for half supply 888.9 um
p threshold +0.5 V: formula 3.9357 V
  numerical crossing 3.9298 V
p threshold +2.0 V: formula 4.3992 V
  numerical crossing 4.3173 V
  largest gain magnitude on grid 22.7
assumed lambda n 0.02, p 0.05 1/V
  shift +0.1702 V; gain magnitude 22.86
assumed electron mobility exponent 0.3
  mobility reference overdrive 9.0 V
  shift +0.4034 V; with lambda +0.5549 V
assumed p source contact 100 ohm cm
  resistance 10.0 kohm; shift -0.0142 V
assumed p on/off ratio 1000
  off-current 12.75 nA; shift +0.0020 V
  static power, output low 0.1275 uW
assumed swing n 0.3, p 1.0 V/decade
  shift +0.00098 V
assumed threshold drift 0.5 V
  shift if n 0.3455 V, if p 0.1545 V
assumed hole activation energy 0.05 eV
  300 to 350 K: mobility factor 1.3182
  shift +0.2117 V
largest insulator field 1.00 MV/cm
assumed rough breakdown field 5.0 MV/cm
length/insulator thickness 200
checks complete
```
